# Debugging a numerical check: Fowler-Nordheim injection at a field hot spot in an HfO2 stack

```python
# Result under test: a local field g*F instead of F multiplies the
# Fowler-Nordheim factor exp(-B/F) by R = exp((B/F)*(1 - 1/g)).
# B: slope magnitude, F: oxide field, g: local enhancement,
# phi: barrier above the emitter Fermi level, m: oxide tunnelling mass.
# Internal units: eV, nm, V/nm (1 MV/cm = 0.1 V/nm).
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.special import airy, ellipe, ellipk

q, hbar, m0 = const.e, const.hbar, const.m_e
slope_mv, field_mv, gain = 242.0, 8.0, 1.2
B, F = 0.1 * slope_mv, 0.1 * field_mv
Floc = gain * F
phi = 3.1
eps_ox, eps_hk, eps_opt = 3.9, 20.0, 2.1
offset_hk, mass_hk = 1.5, 0.2
t_ox, t_hk = 6.0, 10.0
thin_ox, thin_hk = 1.0, 3.0
breakdown_mv = 10.0
shallow_depth = 0.2

# wave number in 1/nm of a free electron with 1 eV
k_unit = np.sqrt(2 * m0 * q) / hbar * 1e-9
# oxide mass (units of m0) implied by the slope
mass = (3 * B / (4 * k_unit * phi**1.5)) ** 2


def wkb_exponent(barrier, length, mass_profile=None, n=400000):
    """Twice the integrated decay constant over the forbidden region."""
    x = (np.arange(n) + 0.5) * length / n
    m = mass if mass_profile is None else mass_profile(x)
    kappa = k_unit * np.sqrt(m * np.maximum(barrier(x), 0.0))
    return 2 * np.sum(kappa) * length / n


def triangle(f):
    return wkb_exponent(lambda x: phi - f * x, phi / f)


# --- main result from the barrier integral
R = np.exp(B / F * (1 - 1 / gain))
S_avg, S_loc = triangle(F), triangle(Floc)
R_quad = np.exp(S_avg - S_loc)
assert abs(S_avg - B / F) < 1e-4
assert abs(R_quad / R - 1) < 1e-3
assert abs(R - 155) < 1


# --- emitter matching: Airy-function solution for endless silica
def airy_transmission(f, kinetic):
    scale = (k_unit**2 * mass * f) ** (-1 / 3)
    ai, aip, bi, bip = airy(phi / f / scale)
    psi = bi + 1j * ai
    dpsi = -(bip + 1j * aip) / scale
    k = k_unit * np.sqrt(kinetic)  # emitter with free-electron mass
    incident = 0.5 * (psi + dpsi / (1j * k * mass))
    return 1 / (np.pi * scale * mass) / (k * abs(incident) ** 2)


R_airy = airy_transmission(Floc, 5.0) / airy_transmission(F, 5.0)
R_airy_slow = (airy_transmission(Floc, shallow_depth)
               / airy_transmission(F, shallow_depth))
assert abs(R_airy / R - 1) < 0.01
assert abs(R_airy_slow / R - 1) < 0.01

# --- current in A/cm^2: WKB factor alone, no interface matching
supply_const = q * m0 * q**2 / (2 * np.pi**2 * hbar**3) * 1e-4


def current(f, temperature=0.0, depth=2.5):
    top = 2.9 if temperature > 0 else 0.0
    e = np.linspace(-depth, top, 100001)  # normal energy minus E_F
    if temperature > 0:
        kt = const.k * temperature / q
        supply = kt * np.logaddexp(0, -e / kt)
    else:
        supply = -e
    trans = np.exp(-B / f * ((phi - e) / phi) ** 1.5)
    return supply_const * trapezoid(supply * trans, e)


def fn_current(f):
    pref = q**3 / (8 * np.pi * const.h * phi * q * mass)
    return pref * (f * 1e9) ** 2 * np.exp(-B / f) * 1e-4


J_ratio = gain**2 * R
J_avg, J_loc = current(F), current(Floc)
assert abs(J_avg / fn_current(F) - 1) < 0.06  # next order of expansion
assert abs(J_loc / J_avg / J_ratio - 1) < 0.02
area = brentq(lambda a: a * J_loc - (1 - a) * J_avg, 0, 1)
assert abs(area * (1 + J_ratio) - 1) < 0.02


# --- temperature
def decay_energy(f):
    return f / (k_unit * np.sqrt(mass * phi))


def thermal_factor(f, temperature):
    u = np.pi * const.k * temperature / q / decay_energy(f)
    return u / np.sin(u)


ratio_300 = current(Floc, 300) / current(F, 300)
ratio_400 = current(Floc, 400) / current(F, 400)
pred_300 = J_ratio * thermal_factor(Floc, 300) / thermal_factor(F, 300)
assert abs(ratio_300 / pred_300 - 1) < 0.03
assert ratio_400 < ratio_300 < J_loc / J_avg

# --- shallow emitter band
ratio_shallow = (current(Floc, depth=shallow_depth)
                 / current(F, depth=shallow_depth))


# --- conserved parallel momentum with different transverse mass
def current_parallel(f, mass_ratio):
    e = np.linspace(0, 1.5, 1501)
    height = phi + e[:, None] + mass_ratio * e[None, :]
    trans = np.exp(-B / f * (height / phi) ** 1.5)
    return supply_const * trapezoid(trapezoid(trans, e, axis=1), e)


assert abs(current_parallel(F, 1.0) / J_avg - 1) < 0.002
Jp_avg = current_parallel(F, 1 / mass)
Jp_loc = current_parallel(Floc, 1 / mass)
assert abs(Jp_loc / Jp_avg / J_ratio - 1) < 0.03

# --- image force
coulomb = q / (4 * np.pi * const.epsilon_0) * 1e9  # V nm


def image_exponent(f):
    return wkb_exponent(
        lambda x: phi - f * x - coulomb / (4 * eps_opt * x), phi / f)


def image_elliptic(f):
    y = np.sqrt(coulomb * f / eps_opt) / phi
    p = (1 - y) / (1 + y)
    return B / f * np.sqrt(1 + y) * (ellipe(p) - y * ellipk(p))


for f in (F, Floc):
    assert abs(image_exponent(f) - image_elliptic(f)) < 1e-3
lowering = np.sqrt(coulomb * F / eps_opt)
image_gain = np.exp(S_avg - image_exponent(F))
R_image = np.exp(image_exponent(F) - image_exponent(Floc))
assert image_gain > 5 and abs(R_image / R - 1) < 0.1


# --- enhancement that decays into the oxide
def R_decaying(length):
    def barrier(x):
        extra = (gain - 1) * F * length * -np.expm1(-x / length)
        return phi - F * x - extra
    return np.exp(S_avg - wkb_exponent(barrier, phi / F))


R_decay = {L: R_decaying(L) for L in (2.0, 5.0, 20.0)}
assert R_decay[2.0] < R_decay[5.0] < R_decay[20.0] < R
assert abs(R_decaying(1e5) / R - 1) < 0.002


# --- full two-layer barrier
def stack_exponent(f, ox, hk):
    f_hk = f * eps_ox / eps_hk

    def barrier(x):
        second = offset_hk - f * ox - f_hk * (x - ox)
        return np.where(x < ox, phi - f * x, second)
    return wkb_exponent(barrier, ox + hk,
                        lambda x: np.where(x < ox, mass, mass_hk))


assert phi / F < t_ox
assert abs(stack_exponent(F, t_ox, t_hk) - B / F) < 1e-3
S_thin = stack_exponent(F, thin_ox, thin_hk)
R_thin = np.exp(S_thin - stack_exponent(Floc, thin_ox, thin_hk))
assert phi / F > thin_ox and R_thin < 0.5 * R

# --- printed numbers
print(f"slope magnitude B = {slope_mv:.0f} MV/cm")
print(f"average field F = {field_mv:.1f} MV/cm")
print(f"enhancement g = {gain:.1f}")
print(f"local field = {gain * field_mv:.1f} MV/cm")
print(f"barrier (rough) = {phi:.1f} eV")
print(f"oxide mass implied by B = {mass:.3f} m_e")
print(f"silica, HfO2 thickness = {t_ox:.0f}, {t_hk:.0f} nm")
print(f"permittivities silica, HfO2 = {eps_ox}, {eps_hk:.0f}")
print(f"HfO2 field = {field_mv * eps_ox / eps_hk:.2f} MV/cm")
print(f"HfO2 offset, mass = {offset_hk} eV, {mass_hk} m_e")
print(f"exit distance, average field = {phi / F:.3f} nm")
print(f"exit distance, local field = {phi / Floc:.3f} nm")
print(f"B/F = {B / F:.3f}")
print(f"B/(gF) = {B / Floc:.3f}")
print(f"ln R = {np.log(R):.4f}")
print(f"exp(-B/F) = {np.exp(-B / F):.3e}")
print(f"exp(-B/(gF)) = {np.exp(-B / Floc):.3e}")
print(f"R, formula = {R:.2f}")
print(f"R, barrier quadrature = {R_quad:.2f}")
print(f"R, Airy, 5 eV emitter = {R_airy:.2f}")
print(f"R, Airy, 0.2 eV emitter = {R_airy_slow:.2f}")
print(f"linear estimate of R = {np.exp(B / F * (gain - 1)):.0f}")
print(f"current ratio g^2 R = {J_ratio:.1f}")
print(f"current ratio, energy integral = {J_loc / J_avg:.1f}")
print(f"J average, FN formula = {fn_current(F):.2e} A/cm2")
print(f"J average, energy integral = {J_avg:.2e} A/cm2")
print(f"J local, energy integral = {J_loc:.2e} A/cm2")
print(f"area for half the current = {100 * area:.3f} %")
print(f"decay energy d at F = {decay_energy(F):.4f} eV")
print(f"decay energy d at gF = {decay_energy(Floc):.4f} eV")
print(f"thermal factor 300 K at F = {thermal_factor(F, 300):.3f}")
print(f"thermal factor 300 K at gF = {thermal_factor(Floc, 300):.3f}")
print(f"current ratio at 300 K = {ratio_300:.1f}")
print(f"current ratio at 400 K = {ratio_400:.1f}")
print(f"emitter depth, shallow case = {shallow_depth:.1f} eV")
print(f"WKB current ratio, shallow, 0 K = {ratio_shallow:.1f}")
print(f"J with parallel-mass effect = {Jp_avg:.2e} A/cm2")
print(f"current ratio, parallel mass = {Jp_loc / Jp_avg:.1f}")
print(f"optical permittivity (rough) = {eps_opt:.1f}")
print(f"image lowering at F = {lowering:.3f} eV")
print(f"image force raises factor by = {image_gain:.1f}")
print(f"WKB R with image force = {R_image:.1f}")
for L, value in R_decay.items():
    print(f"R, enhancement decay length {L:.0f} nm = {value:.1f}")
print(f"breakdown field (rough) = {breakdown_mv:.0f} MV/cm")
print(f"local/breakdown field = {gain * field_mv / breakdown_mv:.2f}")
print(f"thin stack silica, HfO2 = {thin_ox:.0f}, {thin_hk:.0f} nm")
print(f"thin stack WKB exponent at F = {S_thin:.2f}")
print(f"thin stack WKB R = {R_thin:.1f}")
print("done: every assertion held")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 110, in <module>
    assert abs(ratio_300 / pred_300 - 1) < 0.03
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The decay energy d in the program lacked a factor of 2 in its denominator: the exponent contains twice the integrated decay constant, so d = eħF/(2 sqrt(2m phi)), while the function returned double that value. The predicted thermal factors were therefore too small and disagreed with the numerical 300 K current. The function is corrected, and a new test compares 1/d with the numerical derivative of the barrier integral with respect to barrier height. No existing test, tolerance or example case is changed.

Repair:

```diff
@@ -36,6 +36,6 @@
 
 
-def triangle(f):
-    return wkb_exponent(lambda x: phi - f * x, phi / f)
+def triangle(f, height=phi):
+    return wkb_exponent(lambda x: height - f * x, height / f)
 
 
@@ -97,5 +97,12 @@
 # --- temperature
 def decay_energy(f):
-    return f / (k_unit * np.sqrt(mass * phi))
+    """Energy over which the transmission changes by a factor e."""
+    return f / (2 * k_unit * np.sqrt(mass * phi))
+
+
+for f in (F, Floc):
+    step = 0.01
+    rate = (triangle(f, phi + step) - triangle(f, phi - step)) / (2 * step)
+    assert abs(rate * decay_energy(f) - 1) < 1e-3
 
 
```

The mended program passes:

```
slope magnitude B = 242 MV/cm
average field F = 8.0 MV/cm
enhancement g = 1.2
local field = 9.6 MV/cm
barrier (rough) = 3.1 eV
oxide mass implied by B = 0.421 m_e
silica, HfO2 thickness = 6, 10 nm
permittivities silica, HfO2 = 3.9, 20
HfO2 field = 1.56 MV/cm
HfO2 offset, mass = 1.5 eV, 0.2 m_e
exit distance, average field = 3.875 nm
exit distance, local field = 3.229 nm
B/F = 30.250
B/(gF) = 25.208
ln R = 5.0417
exp(-B/F) = 7.288e-14
exp(-B/(gF)) = 1.128e-11
R, formula = 154.73
R, barrier quadrature = 154.73
R, Airy, 5 eV emitter = 154.86
R, Airy, 0.2 eV emitter = 155.14
linear estimate of R = 424
current ratio g^2 R = 222.8
current ratio, energy integral = 221.5
J average, FN formula = 5.50e-06 A/cm2
J average, energy integral = 5.33e-06 A/cm2
J local, energy integral = 1.18e-03 A/cm2
area for half the current = 0.449 %
decay energy d at F = 0.0683 eV
decay energy d at gF = 0.0820 eV
thermal factor 300 K at F = 1.281
thermal factor 300 K at gF = 1.184
current ratio at 300 K = 204.6
current ratio at 400 K = 190.6
emitter depth, shallow case = 0.2 eV
WKB current ratio, shallow, 0 K = 197.7
J with parallel-mass effect = 2.25e-06 A/cm2
current ratio, parallel mass = 221.5
optical permittivity (rough) = 2.1
image lowering at F = 0.741 eV
image force raises factor by = 13.5
WKB R with image force = 146.0
R, enhancement decay length 2 nm = 19.7
R, enhancement decay length 5 nm = 58.0
R, enhancement decay length 20 nm = 118.7
breakdown field (rough) = 10 MV/cm
local/breakdown field = 0.96
thin stack silica, HfO2 = 1, 3 nm
thin stack WKB exponent at F = 20.20
thin stack WKB R = 19.6
done: every assertion held
```
